# The Doping That Minimises Conductivity, with GaAs and InSb Compared

## Problem

A uniform semiconductor in thermal equilibrium contains $n$ electrons and $p$ holes per unit volume, with mobilities $\mu_n$ and $\mu_p$. With $q>0$ the elementary charge, its conductivity is

$$\sigma=q(n\mu_n+p\mu_p).$$

The temperature is fixed, both carriers obey Boltzmann statistics, so that $np=n_i^2$, and the mobilities do not depend on doping. Let $N=N_D^+-N_A^-$ be the density of ionised donors minus that of ionised acceptors. Write $b=\mu_n/\mu_p$.

(a) Show that each $N$ fixes one value of $n$, and that every $n>0$ can be reached.

(b) Find the carrier densities at which $\sigma$ is least, and the least value. How is the current then shared between electrons and holes?

(c) Compare the minimum with the conductivity $\sigma_i$ of undoped material. Find the doping and Fermi level at the minimum, and the other doping at which $\sigma=\sigma_i$.

(d) Evaluate the results at 300 K with these rough typical values:

| | $n_i$ (cm$^{-3}$) | $\mu_n$ (cm$^2$/Vs) | $\mu_p$ (cm$^2$/Vs) |
|---|---|---|---|
| GaAs | $2\times10^{6}$ | 8000 | 400 |
| InSb | $2\times10^{16}$ | 70000 | 800 |

(e) Decide whether each minimum could be reached by doping, and estimate how far the neglected effects move it.

## Solution

### (a) From doping to carrier density

Charge neutrality requires $p+N_D^+=n+N_A^-$, or $n-p=N$. Putting $p=n_i^2/n$ and multiplying by $n$ gives

$$n^2-Nn-n_i^2=0,\qquad n=\frac N2+\sqrt{\frac{N^2}{4}+n_i^2}.$$

The other root is negative, because the product of the roots is $-n_i^2$. Each $N$ therefore gives one $n$. Conversely, any $n>0$ is obtained by choosing $N=n-n_i^2/n$. Differentiating this relation,

$$\frac{dN}{dn}=1+\frac{n_i^2}{n^2}=\frac{n+p}{n}>0,$$

so $n$ rises steadily with $N$. Minimising over doping is the same as minimising over $n$.

### (b) The minimum

With $p$ eliminated,

$$\sigma(n)=q\left(\mu_n n+\mu_p\frac{n_i^2}{n}\right),\qquad
\frac{d\sigma}{dn}=q\left(\mu_n-\mu_p\frac{n_i^2}{n^2}\right).$$

The derivative vanishes when $n^2=n_i^2\mu_p/\mu_n$. Taking the positive root, and then $p=n_i^2/n$,

$$n_*=n_i\sqrt{\frac{\mu_p}{\mu_n}},\qquad p_*=n_i\sqrt{\frac{\mu_n}{\mu_p}}.$$

The second derivative, $2q\mu_pn_i^2/n^3$, is positive for all $n>0$, so this is the one minimum. The two terms of the conductivity are

$$q\mu_nn_*=qn_i\sqrt{\mu_n\mu_p},\qquad q\mu_pp_*=qn_i\sqrt{\mu_n\mu_p},$$

and their sum is

$$\sigma_{\min}=2qn_i\sqrt{\mu_n\mu_p}.$$

Electrons and holes each carry half the current. Completing a square shows why:

$$\sigma=q\left(\sqrt{n\mu_n}-\sqrt{p\mu_p}\right)^2+2q\sqrt{np\,\mu_n\mu_p}.$$

The last term is fixed by $np=n_i^2$. The square is never negative, and it vanishes when the two currents are equal. Near that point, a small change of doping adds as much current of one kind as it removes of the other.

To see how sharp the minimum is, set $n=n_*e^{s}$, so that $p=p_*e^{-s}$. Then

$$\frac{\sigma}{\sigma_{\min}}=\frac{e^s+e^{-s}}2=\cosh\left(\ln\frac n{n_*}\right).$$

If $n$ is wrong by a factor of two either way, $\sigma$ is $(2+\tfrac12)/2=1.25$ times its minimum.

### (c) Comparison with undoped material

For $N=0$, $n=p=n_i$ and $\sigma_i=qn_i(\mu_n+\mu_p)$. Dividing numerator and denominator by $\mu_p$,

$$\frac{\sigma_{\min}}{\sigma_i}=\frac{2\sqrt{\mu_n\mu_p}}{\mu_n+\mu_p}=\frac{2\sqrt b}{1+b}.$$

At $b=1$ the ratio is 1, and undoped material is the least conducting. For $b\gg1$ it tends to $2/\sqrt b$. For $b>1$ the minimum has $p_*>n_*$: the crystal must be p-type, so that some fast electrons are exchanged for slow holes. For $b<1$ it must be n-type.

The net acceptor density needed is

$$-N_*=p_*-n_*=n_i\left(\sqrt b-\frac1{\sqrt b}\right).$$

In Boltzmann statistics $n=n_ie^{(E_F-E_i)/k_BT}$, where $E_i$ is the Fermi level of the undoped crystal. Since $n_*/n_i=b^{-1/2}$,

$$E_F-E_i=k_BT\ln\frac{n_*}{n_i}=-\frac{k_BT}{2}\ln b.$$

The dopings with $\sigma=\sigma_i$ satisfy $\mu_nn+\mu_pn_i^2/n=n_i(\mu_n+\mu_p)$. Multiplying by $n$ and factorising,

$$(n-n_i)(\mu_nn-\mu_pn_i)=0.$$

One root is the undoped crystal. The other is $n=n_i/b$, $p=bn_i$, which needs a net acceptor density $p-n=n_i(b-1/b)$ (net donors if this is negative). Between these two points the doped crystal conducts less than the undoped one.

### (d) Numbers

For GaAs, $b=8000/400=20$ and $\sqrt b=4.472$. Hence

$$n_*=\frac{2\times10^6}{4.472}=4.5\times10^5\ \text{cm}^{-3},\qquad p_*=4.472\,(2\times10^6)=8.9\times10^6\ \text{cm}^{-3},$$

$$\sigma_{\min}=2(1.602\times10^{-19})(2\times10^6)\sqrt{8000\times400}=1.15\times10^{-9}\ \text{S/cm}.$$

For InSb, $b=87.5$ and $\sqrt b=9.354$, so

$$n_*=\frac{2\times10^{16}}{9.354}=2.1\times10^{15}\ \text{cm}^{-3},\qquad p_*=1.87\times10^{17}\ \text{cm}^{-3},$$

$$\sigma_{\min}=2(1.602\times10^{-19})(2\times10^{16})\sqrt{70000\times800}=48\ \text{S/cm}.$$

The same inputs give

| | GaAs | InSb |
|---|---|---|
| $\sigma_i$ (S/cm) | $2.7\times10^{-9}$ | 227 |
| $\sigma_{\min}/\sigma_i$ | 0.43 | 0.21 |
| $1/\sigma_{\min}$ (ohm cm) | $8.7\times10^8$ | 0.021 |
| net acceptors (cm$^{-3}$) | $8.5\times10^6$ | $1.85\times10^{17}$ |
| $E_F-E_i$ (meV) | $-39$ | $-58$ |
| $p$ where $\sigma=\sigma_i$ again (cm$^{-3}$) | $4.0\times10^7$ | $1.75\times10^{18}$ |

The relative reduction depends on $b$ alone and is larger in InSb. The huge difference between the two conductivities comes mainly from $n_i$, which differs by a factor $10^{10}$.

### (e) Can the minimum be reached?

**GaAs: control of doping.** A cube of side 100 µm has a volume of $10^{-6}$ cm$^3$, so the required doping is 8.5 net acceptors in the whole cube. Suppose instead that shallow donors remain at a rough residual density of $10^{14}$ cm$^{-3}$. Then $n\simeq10^{14}$ cm$^{-3}$, the holes are negligible, and

$$\sigma\simeq(1.602\times10^{-19})(10^{14})(8000)=0.13\ \text{S/cm},$$

about $10^8$ times the minimum. Shallow doping cannot be balanced this finely. Real high-resistivity GaAs relies on deep levels, which trap the carriers left by residual dopants and hold the Fermi level near midgap. Part (b) still applies to such a crystal if its mobilities are held fixed, because the minimum over $n$ used $np=n_i^2$ and not the origin of the fixed charge. The mobilities in a crystal with many charged centres may be lower than those used here, and this is not estimated.

**GaAs: temperature.** If the gap falls linearly, $E_g=E_0-aT$, then

$$n_i^2=N_cN_ve^{-E_g/k_BT}\propto T^3e^{-E_0/k_BT},$$

since each effective density of states $N_c$, $N_v$ varies as $T^{3/2}$ and the factor $e^{a/k_B}$ is constant. Thus $n_i\propto T^{3/2}e^{-E_0/2k_BT}$. With a rough $E_0=1.6$ eV and fixed mobilities, the undoped conductivity falls to 0.43 of its 300 K value after cooling by 7.7 K. A comparison of samples therefore needs a temperature held much more closely than that.

**InSb: degeneracy.** The required doping is an ordinary one here, but other assumptions weaken. For a parabolic band with a rough electron mass of $0.014\,m_0$, $n_i/N_c=0.48$, which is not small. Electrons then need the Fermi function $f=1/(1+e^{x-\eta})$, where $x=E/k_BT$, $\eta=E_F/k_BT$, and energies are measured from the band edge. Since

$$\frac{\partial f}{\partial\eta}=f(1-f)<f,$$

$n$ changes more slowly than $e^\eta$. When the Fermi level is lowered by $|u|k_BT$ from its undoped position, $n>n_ie^{-|u|}$, while Boltzmann holes have $p=n_ie^{|u|}$. Hence $np>n_i^2$ on the p-type side.

To size this, the electron density is computed from

$$n=\frac1{\pi^2}\int_0^\infty k^2f\,dk,\qquad E\left(1+\frac E{E_g}\right)=\frac{\hbar^2k^2}{2m},$$

with a rough gap $E_g=0.17$ eV. The second relation describes a narrow-gap band whose energy rises more slowly than a parabola away from its edge. The undoped density is held at the same $n_i$, so that only the effect of statistics and band shape is seen. Computed from this gap, this band and the hole mass given below, it would be about $2.5\times10^{16}$ cm$^{-3}$, and $np/n_i^2$ at the minimum would be 1.09. Numerical minimisation gives $np/n_i^2=1.074$ and $\sigma_{\min}=49.7$ S/cm, 4% above the simple result. This agrees with the completed square in (b), whose last term grows as $\sqrt{np}$: $\sqrt{1.074}=1.036$. For the holes, $p_*/N_v=0.026$ with a rough mass of $0.43\,m_0$, so Boltzmann statistics serve well.

**InSb: scattering by the dopants.** Each ionised acceptor deflects carriers. Mobile charge screens it: in a small potential $\phi$ the carrier densities respond by a charge $-q^2(n+p)\phi/k_BT$, and Poisson's equation becomes $\nabla^2\phi=\phi/L^2$ away from the centre, with

$$L^2=\frac{\varepsilon k_BT}{q^2(n+p)}.$$

The potential energy has magnitude $q^2e^{-r/L}/(4\pi\varepsilon r)$, whose Fourier transform is $q^2/[\varepsilon(Q^2+L^{-2})]$. In the Born approximation the differential cross-section is

$$\frac{dS}{d\Omega}=\left(\frac{mq^2}{2\pi\varepsilon\hbar^2}\right)^2\frac1{(Q^2+L^{-2})^2},\qquad Q^2=2k^2(1-\cos\theta).$$

A deflection by $\theta$ removes a fraction $1-\cos\theta$ of the forward momentum. For $N_I$ centres per volume and speed $v=\hbar k/m$, the momentum-loss rate is

$$\frac1{\tau_I}=N_Iv\,2\pi\int_{-1}^{1}(1-\cos\theta)\frac{dS}{d\Omega}\,d(\cos\theta).$$

Put $w=2k^2(1-\cos\theta)+L^{-2}$ and $g=4k^2L^2$. The angular integral is

$$\frac1{4k^4}\int_{L^{-2}}^{4k^2+L^{-2}}\frac{w-L^{-2}}{w^2}\,dw
=\frac1{4k^4}\left[\ln(1+g)-\frac g{1+g}\right].$$

Collecting the factors,

$$\frac1{\tau_I}=\frac{N_Imq^4}{8\pi\varepsilon^2\hbar^3k^3}\left[\ln(1+g)-\frac g{1+g}\right].$$

This is added to a constant lattice rate $1/\tau_L=q/(m\mu)$, where $\mu$ is the mobility in the table of part (d). In a parabolic band the current is weighted by $v^2$ (a factor $E$), the density of states ($E^{1/2}$) and the Boltzmann factor, so

$$\mu_{\text{doped}}=\frac qm\,\frac{\int_0^\infty\tau E^{3/2}e^{-E/k_BT}dE}{\int_0^\infty E^{3/2}e^{-E/k_BT}dE},\qquad\frac1\tau=\frac1{\tau_L}+\frac1{\tau_I}.$$

With a rough permittivity of $17\,\varepsilon_0$, $N_I=p-n$, and $np=n_i^2$ again, the minimum on the p-type side falls to 34 S/cm, 0.72 of the simple value. There $\mu_n\simeq41000$ and $\mu_p\simeq680$ cm$^2$/Vs.

The holes are much heavier than the electrons and can also deflect them. A second estimate counts the holes in excess of $n_i$ as further fixed centres for electrons. It gives 30 S/cm, or 0.64 of the simple value. Both figures are estimates of size, since they rest on the Born approximation, a parabolic band and a lattice rate that does not depend on energy. If the lattice rate of both carriers varies as $E^{1/2}$ or $E^{-1/2}$ instead, with the same undoped mobilities, the first ratio becomes 0.64 or 0.76. If the narrow-gap band and Fermi statistics are used for the electrons, with a constant lattice rate, the two ratios fall to about 0.64 and 0.55. Here the lattice rate is set to give the same undoped mobility, and the overlap between the band wavefunctions before and after a collision is taken as one. Including that overlap in a two-band model gives about 0.68 and 0.59.

Scattering moves the other doping of part (c) much further. In the first estimate, $\sigma$ returns to $\sigma_i$ at $p\simeq3.7\times10^{18}$ cm$^{-3}$, about twice the value in the table of part (d). With a lattice rate varying as $E^{1/2}$ or $E^{-1/2}$ this becomes $4.4\times10^{18}$ or $3.3\times10^{18}$ cm$^{-3}$. These values are rougher than those at the minimum. Here $p/N_v\approx0.5$, so the holes are no longer well described by Boltzmann statistics; Fermi statistics for the holes shift the three values by up to about 5%. The Born approximation is also weaker at this short screening length: exact phase shifts for the same potential move $3.7\times10^{18}$ to about $4.2\times10^{18}$ cm$^{-3}$, while at the minimum they only change 0.72 to 0.73.

The currents are no longer equal. If the mobilities vary with doping, the condition for a minimum is

$$\frac1q\frac{d\sigma}{d\ln n}=n\mu_n-p\mu_p+n\frac{d\mu_n}{d\ln n}+p\frac{d\mu_p}{d\ln n}=0.$$

On the p-type side, raising $n$ means fewer acceptors. If the mobilities then rise, the last two terms are positive, and $p\mu_p>n\mu_n$. In the first estimate $n=2.23\times10^{15}$ and $p=1.79\times10^{17}$ cm$^{-3}$, so $n\mu_n=9.2\times10^{19}$ and $p\mu_p=1.21\times10^{20}$ (cm V s)$^{-1}$: the holes carry 57% of the current.

**InSb: incomplete ionisation.** Let an acceptor level lie $\Delta$ above the valence-band edge, with four states for its bound hole. Relative to the ionised state, the neutral state has weight $4e^{(\Delta+E_v-E_F)/k_BT}$. Because $p=N_ve^{(E_v-E_F)/k_BT}$,

$$\frac{N_A^-}{N_A}=\frac1{1+4(p/N_v)e^{\Delta/k_BT}}.$$

For a rough $\Delta=10$ meV this is 0.87 at the simple minimum. The crystal then needs $1.85\times10^{17}/0.865=2.1\times10^{17}$ acceptors per cm$^3$ in total. This treats each acceptor as isolated; at this density, screening by the carriers makes the level shallower, which raises the ionised fraction. A hydrogen-like level of 10 meV has a radius $a_B$ of about 4 nm; with $L\approx11$ nm its depth falls to about 4 meV and the fraction rises to 0.89 (the formula gives 0.90 at zero depth). Since $N_A^{1/3}a_B\approx0.25$, neighbouring acceptors begin to overlap, so the isolated-level picture is only a rough guide here. The minimum as a function of ionised doping is unchanged if neutral acceptors do not scatter carriers.

**Reading the result.** The inputs are typical of the two materials at room temperature, though rough. For InSb the assumption that fails most among those sized is constant mobility: it lowers the minimum by roughly a quarter to a half, depending on the scattering model, against a 4% rise from degeneracy alone. The conclusion that moderate p-type doping makes InSb less conducting than undoped material survives each of these corrections. For GaAs the formula describes a limit that shallow doping alone cannot realistically reach. The main computed values are listed in the numerical output below.

## Computed results

```
temperature: 300 K; kT: 25.85 meV
GaAs ni (rough input): 2.0e+06 cm^-3
GaAs mu_n, mu_p (rough): 8000, 400 cm2/Vs
GaAs mobility ratio b: 20.0
GaAs n at minimum: 4.472e+05 cm^-3
GaAs p at minimum: 8.944e+06 cm^-3
GaAs net acceptors needed: 8.497e+06 cm^-3
GaAs Fermi shift from intrinsic: -38.7 meV
GaAs intrinsic sigma: 2.692e-09 S/cm
GaAs minimum sigma: 1.146e-09 S/cm
GaAs minimum/intrinsic sigma: 0.4259
GaAs resistivity at minimum: 8.723e+08 ohm cm
GaAs p where intrinsic sigma returns: 4.000e+07 cm^-3
GaAs electron mass (rough): 0.067 m0
GaAs ni/Nc, parabolic: 4.60e-12
InSb ni (rough input): 2.0e+16 cm^-3
InSb mu_n, mu_p (rough): 70000, 800 cm2/Vs
InSb mobility ratio b: 87.5
InSb n at minimum: 2.138e+15 cm^-3
InSb p at minimum: 1.871e+17 cm^-3
InSb net acceptors needed: 1.849e+17 cm^-3
InSb Fermi shift from intrinsic: -57.8 meV
InSb intrinsic sigma: 2.269e+02 S/cm
InSb minimum sigma: 4.796e+01 S/cm
InSb minimum/intrinsic sigma: 0.2114
InSb resistivity at minimum: 2.085e-02 ohm cm
InSb p where intrinsic sigma returns: 1.750e+18 cm^-3
InSb electron mass (rough): 0.014 m0
InSb ni/Nc, parabolic: 4.81e-01
GaAs net acceptors in 100 um cube: 8.5
GaAs residual donors (rough): 1e+14 cm^-3
GaAs sigma with them: 1.282e-01 S/cm
GaAs that sigma/minimum: 1.12e+08
GaAs extrapolated zero-K gap (rough): 1.6 eV
GaAs cooling equal to optimum doping: 7.7 K
InSb gap (rough): 0.17 eV; hole mass (rough): 0.43 m0
InSb relative permittivity (rough): 17
InSb p/Nv at simple minimum: 0.0264
InSb Fermi-Dirac, n at minimum: 2.226e+15 cm^-3
InSb Fermi-Dirac, p at minimum: 1.930e+17 cm^-3
InSb Fermi-Dirac, np/ni^2 there: 1.074
InSb Fermi-Dirac, minimum sigma: 49.70 S/cm
InSb Fermi-Dirac/simple minimum: 1.036
InSb acceptors: n, p = 2.23e+15, 1.79e+17 cm^-3
InSb acceptors: mu_n, mu_p = 41440, 678 cm2/Vs
InSb acceptors: minimum sigma = 34.3 S/cm
InSb acceptors: ratio to simple minimum = 0.715
InSb acceptors+holes: n, p = 2.45e+15, 1.63e+17 cm^-3
InSb acceptors+holes: mu_n, mu_p = 32021, 685 cm2/Vs
InSb acceptors+holes: minimum sigma = 30.5 S/cm
InSb acceptors+holes: ratio to simple minimum = 0.636
InSb acceptor depth (rough): 10 meV
InSb ionised acceptor fraction: 0.865
```
